# Departure from neutrality in a Gaussian-doped silicon layer: test program

```python
"""
Gaussian donor profile N(x) = N0 exp(-x^2 / (2 sigma^2)) in silicon.
Result under test: in the core of the profile the electron deficit is
    N - n = D [1 + (D/N)(1 + x^2/sigma^2) + ...],
    D = eps k T / (q^2 sigma^2),
so its leading part does not depend on position or on N0.
Symbols: n electron density, eps permittivity, s = x/sigma,
e0 = D/N0 = (Debye length at the peak / sigma)^2,
u = reduced electron potential, equal to ln(n/N0) for Boltzmann electrons.
Independent road: grid solution of the nonlinear Poisson equation
    e0 u'' = n(u)/N0 - N_ionized(u)/N0,  zero field at both ends.
Outside the core the solution depends slightly on the slab thickness.
"""
import numpy as np
from scipy.linalg import solve_banded
from scipy import constants as const

q, k_B, m_e = const.e, const.k, const.m_e
hbar, h_planck = const.hbar, const.h
T = 300.0
eps_r = 11.7
eps = eps_r * const.epsilon_0
sigma = 100e-9
N0 = 1e23                      # m^-3
V_T = k_B * T / q
CM3 = 1e-6                     # m^-3 to cm^-3


def gaussian(s):
    return np.exp(-s**2 / 2)


def boltzmann(u):
    n = np.exp(u)
    return n, n


def solve_poisson(e0, profile=gaussian, electrons=boltzmann,
                  binding=0.0, s_max=10.0, step=0.0025):
    """Return s, u, n/N0 and (ionized donors - n)/(e0 N0).

    Donor ionized fraction is 1/(1 + binding*exp(u)).
    """
    s = np.linspace(0.0, s_max, int(round(s_max / step)) + 1)
    h = s[1] - s[0]
    donors = profile(s)
    u = np.log(donors + 1e-3)
    for _ in range(300):
        n, dn = electrons(u)
        y = binding * np.exp(u)
        ionized = donors / (1 + y)
        d_ionized = -donors * y / (1 + y)**2
        lap = np.empty_like(u)
        lap[1:-1] = (u[2:] - 2 * u[1:-1] + u[:-2]) / h**2
        lap[0] = 2 * (u[1] - u[0]) / h**2
        lap[-1] = 2 * (u[-2] - u[-1]) / h**2
        residual = e0 * lap - n + ionized
        band = np.zeros((3, len(s)))
        band[0, 1:] = e0 / h**2
        band[0, 1] *= 2
        band[1] = -2 * e0 / h**2 - dn + d_ionized
        band[2, :-1] = e0 / h**2
        band[2, -2] *= 2
        du = solve_banded((1, 1), band, -residual)
        u = u + np.clip(du, -1.0, 1.0)
        if np.max(np.abs(du)) < 1e-8:
            break
    else:
        raise RuntimeError("Newton iteration did not converge")
    n = electrons(u)[0]
    ionized = donors / (1 + binding * np.exp(u))
    return s, u, n, (ionized - n) / e0


# ---- derived formula and the example's scales ----
D = eps * k_B * T / (q**2 * sigma**2)
e0 = D / N0
L_D = np.sqrt(eps * k_B * T / (q**2 * N0))

s, u, n, deficit = solve_poisson(e0)
centre = deficit[0]


def at(position, values, grid=s):
    return float(np.interp(position, grid, values))


# ---- constant and first correction, at a peak ten times higher ----
e_high = e0 / 10
sh, uh, nh, dh = solve_poisson(e_high)
core = sh <= 1.0
first_order = 1 + e_high * (1 + sh**2) / gaussian(sh)
err_core = np.max(np.abs(dh - first_order)[core])
assert err_core < 3e-4
assert np.max(np.abs(dh[core] - 1)) < 0.01

# ---- remainder at the centre is second order, coefficient 5 ----
e_higher = e_high / 4
d_higher = solve_poisson(e_higher)[3]
rem_a = dh[0] - 1 - e_high
rem_b = d_higher[0] - 1 - e_higher
assert 15 < rem_a / rem_b < 18
assert abs(rem_b / e_higher**2 - 5) < 0.2

# ---- example: centre value, field, tail reversal ----
assert abs(centre - 1 - e0) < 10 * e0**2
field = -np.gradient(u, s)     # in units of V_T/sigma
field_1 = at(1.0, field)
assert abs(field_1 - (1 + e0 / gaussian(1.0))) < 0.01
i_cross = int(np.argmax(deficit < 0))
assert i_cross > 0 and s[i_cross] > 2
assert np.all(deficit[i_cross:] < 0)
s_cross = s[i_cross]
s_ten = s[int(np.argmax(np.abs(deficit - 1) > 0.1))]

# ---- the core does not feel where the outer boundary lies ----
s6, u6, n6, d6 = solve_poisson(e0, s_max=6.0)
assert abs(d6[0] / centre - 1) < 1e-3
assert abs(at(1.0, d6, s6) / at(1.0, deficit) - 1) < 1e-2

# ---- contrast: a Lorentzian profile has no constant deficit ----
sl, ul, nl, dl = solve_poisson(e_high, lambda z: 1 / (1 + z**2))
lorentz = {}
for z in (0.0, 0.5, 1.5):
    lorentz[z] = at(z, dl, sl)
    expected = 2 * (1 - z**2) / (1 + z**2)**2
    assert abs(lorentz[z] - expected) < 0.03

# ---- neglected effects, put into the same solver ----
m_dos = 1.08                   # rough density-of-states mass / m_e
N_c = 2 * (2 * np.pi * m_dos * m_e * k_B * T / h_planck**2)**1.5
g = N0 / N_c


def fermi(u):
    """Fermi-Dirac density, convergent series for n well below N_c."""
    z = np.exp(u)
    a, b = g / 2**1.5, g**2 / 3**1.5
    return z - a * z**2 + b * z**3, z - 2 * a * z**2 + 3 * b * z**3


change_fermi = solve_poisson(e0, electrons=fermi)[3][0] / centre - 1
assert abs(change_fermi - g / 2**1.5) < 3e-4

E_donor = 0.045                # eV, rough phosphorus level depth
binding = 2 * g * np.exp(E_donor / V_T)
_, u_i, n_i_grid, d_i = solve_poisson(e0, binding=binding)
change_ion = d_i[0] / centre - 1
n_neutral = (-1 + np.sqrt(1 + 4 * binding)) / (2 * binding)
y0 = binding * n_neutral
predicted_ion = 1 / (1 + y0 / (1 + y0)) - 1
assert abs(change_ion - predicted_ion) < 5e-3
y_solver = binding * np.exp(u_i[0])
neutral_donors = N0 * y_solver / (1 + y_solver)

l_B = q**2 / (4 * np.pi * eps * k_B * T)
c_corr = l_B / (2 * L_D)       # Debye-Hueckel shift / kT at the peak


def correlated(u):
    """n = exp(u + c sqrt(n)), solved by iteration."""
    v = np.minimum(u, 0.5)
    n = np.exp(v)
    for _ in range(60):
        n = np.exp(v + c_corr * np.sqrt(n))
    return n, n / (1 - c_corr * np.sqrt(n) / 2)


change_corr = solve_poisson(e0, electrons=correlated)[3][0] / centre - 1
assert abs(change_corr + c_corr / 2) < 5e-3

N_back = 1e20                  # m^-3, weak n-type background
d_b = solve_poisson(e0, lambda z: gaussian(z) + N_back / N0)[3]
change_back_0 = d_b[0] / centre - 1
change_back_1 = at(1.0, d_b) / at(1.0, deficit) - 1

m_light = 0.19                 # lightest silicon electron mass / m_e
quantum = hbar**2 / (12 * m_light * m_e * k_B * T * sigma**2)
n_intrinsic = 1e16             # m^-3, rough
holes_max = n_intrinsic**2 / (N0 * np.min(n))
E_sigma = V_T / sigma
E_break = 3e7                  # V/m, rough
T_hot = 400.0
D_hot = eps * k_B * T_hot / (q**2 * sigma**2)
inside = s <= s_cross
sheet = D * sigma * np.trapezoid(deficit[inside], s[inside]) \
    if hasattr(np, "trapezoid") else \
    D * sigma * np.trapz(deficit[inside], s[inside])

# ---- printed numbers ----
print(f"Temperature: {T:.0f} K")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Standard deviation sigma: {sigma*1e9:.0f} nm")
print(f"Peak donor density N0: {N0*CM3:.2e} cm^-3")
print(f"Donor dose: {N0*sigma*np.sqrt(2*np.pi)*1e-4:.2e} cm^-2")
print(f"Thermal voltage: {V_T*1e3:.2f} mV")
print(f"Debye length at peak: {L_D*1e9:.2f} nm")
print(f"Constant deficit D: {D*CM3:.3e} cm^-3")
print(f"Same, D: {D:.3e} m^-3")
print(f"Space charge q*D: {q*D*CM3*1e6:.3e} uC/cm^3")
print(f"D/N0: {e0:.5f}")
print("Example, Poisson solution, position / deficit / deficit over D:")
for z in (0.0, 0.5, 1.0, 1.5, 2.0):
    r = at(z, deficit)
    print(f"  x={z*sigma*1e9:.0f} nm: {r*D*CM3:.3e} cm^-3, {r:.4f}")
print(f"First-order formula at centre, over D: {1+e0:.4f}")
print(f"First-order formula at x=sigma, over D: "
      f"{1+2*e0/gaussian(1.0):.4f}")
print(f"Deficit departs from D by 10% at about: {s_ten*sigma*1e9:.0f} nm")
print(f"Deficit changes sign at: {s_cross*sigma*1e9:.0f} nm")
print(f"Missing electrons per side, centre to sign change: "
      f"{sheet*1e-4:.2e} cm^-2")
print(f"Leading field at x=sigma: {E_sigma*1e-8:.5f} MV/cm")
print(f"Solved field at x=sigma: {field_1*E_sigma*1e-8:.5f} MV/cm")
print(f"Leading band bending, 0 to sigma: {V_T/2*1e3:.2f} meV")
print(f"Solved band bending, 0 to sigma: "
      f"{(u[0]-at(1.0, u))*V_T*1e3:.2f} meV")
print(f"Peak {10*N0*CM3:.0e} cm^-3, Boltzmann: deficit over D at "
      f"0, sigma: {dh[0]:.5f}, {at(1.0, dh, sh):.5f}")
print(f"  largest error of first-order formula to sigma: {err_core:.1e}")
print(f"Second-order coefficient at centre: {rem_b/e_higher**2:.3f}")
print("Lorentzian (width sigma, same high peak), deficit over D:")
for z, r in lorentz.items():
    print(f"  x={z*sigma*1e9:.0f} nm: {r:.3f}")
print("Neglected effects (change of the deficit at the centre):")
print(f"  donor depth used (rough): {E_donor*1e3:.0f} meV")
print(f"  conduction-band density of states: {N_c*CM3:.2e} cm^-3")
print(f"  incomplete ionization (single donor level): {100*change_ion:.2f} %")
print(f"  neutral donors at centre (single donor level): {neutral_donors*CM3:.2e} cm^-3")
print(f"  degeneracy: {100*change_fermi:.3f} %")
print(f"  correlation shift at peak (estimate): "
      f"{c_corr*V_T*1e3:.2f} meV")
print(f"  electron-electron correlation effect (estimate): {100*change_corr:.1f} %")
print(f"  mean donor spacing at peak: {N0**(-1/3)*1e9:.1f} nm")
print(f"  background {N_back*CM3:.0e} cm^-3, at 0 and sigma: "
      f"{100*change_back_0:.2f} %, {100*change_back_1:.2f} %")
print(f"  quantum gradient, upper bound: {100*quantum:.4f} %")
print(f"  largest hole density in slab: {holes_max*CM3:.1e} cm^-3")
print(f"  field at sigma / rough breakdown field: "
      f"{E_sigma/E_break:.4f}")
print(f"  D at {T_hot:.0f} K: {D_hot*CM3:.3e} cm^-3")

assert holes_max < 1e-3 * D
assert quantum < 1e-3
print("OK")
```

It prints:

```
Temperature: 300 K
Relative permittivity: 11.7
Standard deviation sigma: 100 nm
Peak donor density N0: 1.00e+17 cm^-3
Donor dose: 2.51e+12 cm^-2
Thermal voltage: 25.85 mV
Debye length at peak: 12.93 nm
Constant deficit D: 1.672e+15 cm^-3
Same, D: 1.672e+21 m^-3
Space charge q*D: 2.678e+02 uC/cm^3
D/N0: 0.01672
Example, Poisson solution, position / deficit / deficit over D:
  x=0 nm: 1.702e+15 cm^-3, 1.0184
  x=50 nm: 1.717e+15 cm^-3, 1.0272
  x=100 nm: 1.751e+15 cm^-3, 1.0475
  x=150 nm: 1.522e+15 cm^-3, 0.9107
  x=200 nm: 4.331e+14 cm^-3, 0.2591
First-order formula at centre, over D: 1.0167
First-order formula at x=sigma, over D: 1.0551
Deficit departs from D by 10% at about: 152 nm
Deficit changes sign at: 215 nm
Missing electrons per side, centre to sign change: 3.12e+10 cm^-2
Leading field at x=sigma: 0.00259 MV/cm
Solved field at x=sigma: 0.00266 MV/cm
Leading band bending, 0 to sigma: 12.93 meV
Solved band bending, 0 to sigma: 13.24 meV
Peak 1e+18 cm^-3, Boltzmann: deficit over D at 0, sigma: 1.00169, 1.00572
  largest error of first-order formula to sigma: 2.1e-04
Second-order coefficient at centre: 5.026
Lorentzian (width sigma, same high peak), deficit over D:
  x=0 nm: 1.987
  x=50 nm: 0.958
  x=150 nm: -0.234
Neglected effects (change of the deficit at the centre):
  donor depth used (rough): 45 meV
  conduction-band density of states: 2.82e+19 cm^-3
  incomplete ionization (single donor level): -3.45 %
  neutral donors at centre (single donor level): 3.69e+15 cm^-3
  degeneracy: 0.119 %
  correlation shift at peak (estimate): 4.76 meV
  electron-electron correlation effect (estimate): -9.1 %
  mean donor spacing at peak: 21.5 nm
  background 1e+14 cm^-3, at 0 and sigma: -0.11 %, -0.63 %
  quantum gradient, upper bound: 0.0129 %
  largest hole density in slab: 8.1e+05 cm^-3
  field at sigma / rough breakdown field: 0.0086
  D at 400 K: 2.229e+15 cm^-3
OK
```
